Dear colleague,

Four readings taken in the same sunlit air, [NO], [NO₂], [O₃] and the photolysis frequency J of NO₂, combine into one pure number,

φ = J[NO₂] / (k₃[O₃][NO]).

Here k₃ is the rate coefficient of the reaction between O₃ and NO. I derive below that φ = 1 at the stationary state if the three gases do nothing but convert into one another, and that peroxy radicals raise φ above 1 when NO₂ is stationary. I also derive the condition under which the excess measures the gross production of ozone.

1. PREMISES AND SYMBOLS

The reactions are

(R1) NO₂ + light → NO + O, with frequency J
(R2) O + O₂ + M → O₃ + M, where M is any collision partner
(R3) O₃ + NO → NO₂ + O₂, with coefficient k₃
(R4) RO₂ + NO → RO + NO₂, with coefficient kₚ

The premises are these.

(a) The air is well mixed, and its temperature, pressure and illumination are constant. J, k₃ and kₚ are then constants.

(b) Each O atom from R1 forms O₃ through R2 at once. R1 and R2 together therefore turn one NO₂ into one NO and one O₃, at the rate J[NO₂].

(c) NO and NO₂ are changed by R1, R3 and R4 and by nothing else; neither is emitted or carried away.

(d) RO₂ stands for HO₂ and the organic peroxy radicals taken together, with one common coefficient kₚ. Each encounter counted in R4 yields one NO₂. The sources and sinks of the radicals hold [RO₂] constant, and RO does not act on NO, NO₂ or O₃.

(e) Ozone may also be removed by a further process, at a rate S, which leaves NO and NO₂ untouched.

Concentrations are number densities, and I abbreviate

x = [O₃], n = [NO], y = [NO₂],
N = n + y, Ω = x + y,
K = J/k₃, q = kₚ[RO₂], Q = q/k₃.

N is the total NOx and Ω is the odd oxygen. K and Q are concentrations, while q is a frequency. I take J, k₃, N and Ω to be positive. Sections 2 to 4 treat the case without peroxy radicals and without the further sink, q = 0 and S = 0.

2. THE LEIGHTON RELATION

Photolysis makes one O₃ and one NO from each NO₂, and R3 reverses this. Counting molecules gives

dx/dt = Jy − k₃xn
dn/dt = Jy − k₃xn
dy/dt = −(Jy − k₃xn).

Adding the second and third lines gives dN/dt = 0. Adding the first and third gives dΩ/dt = 0. The three concentrations thus have two conserved sums and one remaining degree of freedom.

All three derivatives vanish together when Jy = k₃xn. Dividing by k₃y gives the Leighton relation,

[O₃][NO]/[NO₂] = J/k₃ = K,

which is the statement φ = 1.

3. THE STATIONARY CONCENTRATIONS

The relation fixes a combination of concentrations. The conserved sums supply the rest. From their definitions,

y = Ω − x and n = N − y = N − Ω + x.

Inserting both into xn = Ky gives

x(N − Ω + x) = K(Ω − x),

or, with all terms on one side,

x² + (N − Ω + K)x − KΩ = 0.

The product of the two roots is −KΩ, which is negative, so exactly one root is positive:

x* = ½ { −(N − Ω + K) + √[(N − Ω + K)² + 4KΩ] }.

It remains to check that NO and NO₂ come out positive as well. Let

f(x) = x(N − Ω + x) − K(Ω − x).

At x = Ω − N, where n = 0, f = −KN < 0. At x = Ω, where y = 0, f = ΩN > 0. An upward parabola that is negative at one point has one root on each side of that point, so its larger root lies between Ω − N and Ω. There n = x − (Ω − N) > 0 and y = Ω − x > 0. The larger root is x*, and the stationary state is therefore physical and unique.

4. HOW FAST THE STATE IS REACHED

Let u = x − x* be the displacement of ozone at fixed N and Ω. The rate equation in the single variable x is

dx/dt = J(Ω − x) − k₃x(N − Ω + x).

Put x = x* + u. The terms without u cancel, because x* is stationary. The terms linear in u have the coefficient

−J − k₃(N − Ω + 2x*) = −[J + k₃(x* + n*)],

since n* = N − Ω + x*. The one quadratic term is −k₃u². Hence

du/dt = −λ*u − k₃u², with λ* = J + k₃([O₃]* + [NO]*).

For small u the first term governs the motion, and λ* is the relaxation rate. The equation can also be solved for a finite displacement u₀ at t = 0. If u₀ is not zero, set v = 1/u. Then

dv/dt = −(du/dt)/u² = λ*v + k₃,

so v = (1/u₀ + k₃/λ*) exp(λ*t) − k₃/λ*, and inversion gives

u(t) = u₀ exp(−λ*t) / { 1 + (k₃u₀/λ*)[1 − exp(−λ*t)] }.

The denominator stays positive. For u₀ > 0 it is at least 1. For u₀ < 0, the initial ozone cannot be negative, so −u₀ ≤ x*, and k₃x* < λ* by the definition of λ*; the subtracted term is then less than 1. At long times the denominator tends to a positive constant, and every initial displacement dies away as exp(−λ*t).

5. PEROXY RADICALS

Now let R4 and the further ozone sink act. R4 turns NO into NO₂ without consuming ozone, at the rate

P = kₚ[RO₂][NO] = qn.

The balances become

dy/dt = k₃xn + qn − Jy
dn/dt = −dy/dt
dx/dt = Jy − k₃xn − S.

N is still conserved. Odd oxygen is not, because adding the first and third lines gives

dΩ/dt = P − S.

R1 and R3 have cancelled: they move odd oxygen between O₃ and NO₂ without changing its amount. P is therefore the gross production of odd oxygen, meaning production before the loss S is subtracted.

Solve the NO₂ balance for Jy and divide by k₃xn:

φ = 1 + q/(k₃x) − (dy/dt)/(k₃xn).

This holds at every instant. If NO₂ is stationary, dy/dt = 0, the last term drops out and

J[NO₂]/(k₃[O₃][NO]) = 1 + kₚ[RO₂]/(k₃[O₃]).

The same condition, inserted in the undivided balance, gives

J[NO₂] − k₃[NO][O₃] = kₚ[RO₂][NO] = P.

The left side is the ozone made by photolysis minus the ozone consumed by NO. With NO₂ stationary it equals the gross production P, and the ozone balance reads d[O₃]/dt = P − S.

6. WHEN IS NO₂ STATIONARY?

Both results of section 5 rest on dy/dt = 0, so that condition needs its own equation. Write z = dy/dt = k₃xn + qn − Jy and differentiate, with dn/dt = −z:

dz/dt = k₃n(dx/dt) − k₃xz − qz − Jz.

From the balances, Jy − k₃xn = P − z, hence dx/dt = P − z − S. Inserting this and collecting the terms in z gives

dz/dt = −(λ + q)z + k₃n(P − S), with λ = J + k₃(x + n)

taken at the current concentrations. Two cases follow.

Balanced case, S = P at all times. The second term vanishes, and because λ + q ≥ J + q, the magnitude of z falls at least as fast as exp[−(J + q)t]. NO₂ becomes stationary, Ω is constant, and the relations of section 5 hold. The total d[O₃]/dt is then zero, while the gross production P is not.

Case without the further sink, S = 0. With NO present and q > 0, z = 0 cannot persist, because the second term is then positive. At a moment when dz/dt = 0, the equation gives

z = k₃nP/(λ + q).

Since Jy − k₃xn = P − z, the measured difference is

J[NO₂] − k₃[NO][O₃] = P (J + k₃x + q)/(λ + q).

This is less than P, because λ + q exceeds the bracket in the numerator by k₃n. The missing part accumulates as NO₂. In this case the difference gives the rate of ozone growth, and P is the growth rate of O₃ and NO₂ together.

For the balanced case the stationary concentrations follow as in section 3. Setting (k₃x + q)n = Jy and dividing by k₃ gives (x + Q)(N − Ω + x) = K(Ω − x), or

x² + (N − Ω + K + Q)x − [KΩ + Q(Ω − N)] = 0.

The larger root is

xₚ = ½ { −(N − Ω + K + Q) + √[(N − Ω + K + Q)² + 4KΩ + 4Q(Ω − N)] }.

The argument of section 3 carries over. The difference of the two sides is −KN at x = Ω − N and (Ω + Q)N at x = Ω, so the larger root lies between these points and has positive n and y. If Ω ≥ N, then xₚ is positive too. In that case the smaller root lies below Ω − N, where n would be negative, and is discarded.

At equal N and Ω, ozone is lower than without the radicals. At x = x* the difference of the two sides equals Qn*, which is positive, so the root xₚ lies below x*.

7. READING THE RADICALS BACKWARDS

With NO₂ stationary, the relation can be solved for the radicals:

[RO₂] = (k₃[O₃]/kₚ)(φ − 1).

Suppose J is misread by a relative error δ and everything else is correct. Then φ changes by φδ, and the inferred [RO₂] changes by the relative amount

δ φ/(φ − 1).

The closer φ is to 1, the larger the factor φ/(φ − 1) that multiplies the error.

8. URBAN NOON WITH 50 PPB NOx

Take air at 298 K and 100000 Pa. One ppb means 10⁻⁹ of all molecules, and by the ideal gas law this is a number density of 10⁻⁹ p/(k_B T) = 2.43 × 10¹⁰ cm⁻³. The total NOx is N = 50 ppb. The remaining inputs are assumed parameters of a model atmosphere:

J = 0.008 s⁻¹
k₃ = 2 × 10⁻¹⁴ cm³ s⁻¹
kₚ = 8 × 10⁻¹² cm³ s⁻¹
Ω = 70 ppb
[RO₂] = 0.003 ppb

They give K = 16.5 ppb and Q = 1.20 ppb.

Without peroxy radicals and without the further sink, the quadratic of section 3 gives

[O₃] = 35.8 ppb, [NO₂] = 34.2 ppb, [NO] = 15.8 ppb.

The relaxation rate is λ* = 0.0330 s⁻¹, which corresponds to a relaxation time 1/λ* of 30.3 s.

With peroxy radicals, and with a sink S = P that holds Ω at the same value, the quadratic of section 6 gives

[O₃] = 35.5 ppb, [NO₂] = 34.5 ppb, [NO] = 15.5 ppb.

The ratio is φ = 1.034. In ppb per hour, the rates are

photolysis, J[NO₂]: 994.0
consumption by NO, k₃[NO][O₃]: 961.5
difference, equal to P: 32.5

The gross ozone production is thus a small difference between two large rates. The error factor of section 7 is φ/(φ − 1) = 30.6, so an error of 1 per cent in J shifts the inferred [RO₂] by 30.6 per cent.

The sink matters for the interpretation. At the same [O₃] and [NO] but with S = 0, the condition dz/dt = 0 requires [NO₂] = 34.3 ppb, and section 6 then gives a difference J[NO₂] − k₃[NO][O₃] of 0.774 P. Reading that difference as the whole of P would miss the fraction 0.226, which in this model goes into the growth of NO₂.